**Germanium-silicon exchange between an alloy and its oxide**

The program tests $r=(x_{\rm Ge}/x_{\rm Si})\exp(\Delta G/RT)$, where $r$ is the Ge-to-Si ratio in the oxide, $x_{\rm Ge}$ and $x_{\rm Si}$ are the equilibrium atomic fractions in the alloy, and $\Delta G$ is the exchange free energy per mole. It asserts agreement with direct minimization of the total Gibbs energy and with a sum over arrangements on finite lattices, including a weak-exchange case at −20 kJ/mol. At 1000 K and −300 kJ/mol, the output gives $r=2.1\times10^{-14}$ for 1% Si in Ge and $2.2\times10^{-18}$ for 1% Ge in Si. For a 100 nm alloy film that starts with 1% Si, minimization confirms the finite-film solution: silicon runs out when the initial GeO₂ is thicker than about 2.1 nm. Further minimizations test the regular-solution factor, the GeO pressure law and the energy at which dissolved neutral Ge matches the GeO₂ content. A discretized diffusion calculation for the 100 nm film delivers 0.9995 of the silicon predicted by the deep-alloy formula at 5.0 h. Site densities and the silicon diffusivity are rough values, and the interaction energies are trial values.

## Numerical check

```python
"""
Result under test: for Si(alloy) + GeO2(oxide) <-> SiO2(oxide) + Ge(alloy)
with standard free energy dG per mole exchanged and ideal mixing,
    r = (Ge/Si in oxide) = (x_Ge/x_Si in alloy) * exp(dG/(R T)).
x_Si, x_Ge: atomic fractions in the alloy at equilibrium.
Also tested: finite films, regular-solution correction, GeO vapour law,
dissolved-atom threshold and diffusive supply of silicon.
Input energies are in J/mol; kT and e_match are in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 80
R = const.R
T = 1000.0
DG = -300e3
X_SI = 0.01


def ratio_formula(x_si, dg, temp):
    return (1 - x_si) / x_si * mp.exp(mp.mpf(dg) / (R * temp))


def minimise(func, low, high, steps=110):
    """Ternary search for the minimum of a function with one valley."""
    low, high = mp.mpf(low), mp.mpf(high)
    for _ in range(steps):
        third = (high - low) / 3
        if func(low + third) < func(high - third):
            high -= third
        else:
            low += third
    return (low + high) / 2


def close(a, b, tol):
    return abs(a / b - 1) < tol


def gibbs_equilibrium(alloy, oxide, silicon, dg, temp, om_a=0.0, om_o=0.0):
    """Minimise total G; return Ge in oxide and Si in alloy (amounts)."""
    alloy, oxide, silicon = map(mp.mpf, (alloy, oxide, silicon))
    rt = mp.mpf(R) * temp
    ge_min = max(mp.mpf(0), oxide - silicon)
    si_min = max(mp.mpf(0), silicon - oxide)

    def total_g(u):
        t = mp.exp(u)
        ge_ox, si_al = ge_min + t, si_min + t
        si_ox, ge_al = oxide - ge_ox, alloy - si_al
        g = dg / rt * si_ox
        for n, sites in ((ge_ox, oxide), (si_ox, oxide),
                         (si_al, alloy), (ge_al, alloy)):
            g += n * mp.log(n / sites)
        g += om_a / rt * si_al * ge_al / alloy
        g += om_o / rt * si_ox * ge_ox / oxide
        return g

    top = mp.log(min(oxide, silicon) * (1 - mp.mpf(10) ** -9))
    t = mp.exp(minimise(total_g, -100, top))
    return ge_min + t, si_min + t


def film_formula(alloy, oxide, silicon, dg, temp):
    """Closed-system solution from the quadratic mass-action equation."""
    alloy, oxide, silicon = map(mp.mpf, (alloy, oxide, silicon))
    q = mp.exp(mp.mpf(dg) / (R * temp))
    ge_min = max(mp.mpf(0), oxide - silicon)
    si_min = max(mp.mpf(0), silicon - oxide)
    m, free = min(oxide, silicon), alloy - si_min
    b = abs(oxide - silicon) + q * (m + free)
    c = q * m * free
    t = 2 * c / (b + mp.sqrt(b * b + 4 * (1 - q) * c))
    return ge_min + t, si_min + t


# Main law against direct minimisation, with a large alloy reservoir
BIG = 10**6
for x_si, temp in ((X_SI, T), (1 - X_SI, T), (X_SI, 900.0)):
    ge, _ = gibbs_equilibrium(BIG, 1, 1 + mp.mpf(x_si) * BIG, DG, temp)
    assert close(ge / (1 - ge), ratio_formula(x_si, DG, temp), 1e-9)


# Main law against a canonical sum over all arrangements on finite lattices
def counted_ratio(dg, alloy=10**6, spare_si=10**4, oxide=100):
    def log_binomial(n, k):
        return mp.loggamma(n + 1) - mp.loggamma(k + 1) - mp.loggamma(n - k + 1)
    logs = [log_binomial(oxide, k) + log_binomial(alloy, spare_si + k)
            - mp.mpf(dg) / (R * T) * (oxide - k) for k in range(oxide + 1)]
    peak = max(logs)
    weights = [mp.exp(v - peak) for v in logs]
    mean_ge = sum(k * w for k, w in enumerate(weights)) / sum(weights)
    return mean_ge / (oxide - mean_ge), (spare_si + mean_ge) / alloy


WEAK_DG = -20e3
for dg in (DG, WEAK_DG):
    counted, x_mean = counted_ratio(dg)
    # remaining difference is of order one over the number of Si atoms
    assert close(counted, ratio_formula(x_mean, dg, T), 1e-3)

r_main = ratio_formula(X_SI, DG, T)
r_other = ratio_formula(1 - X_SI, DG, T)

# Finite films; site densities are rough typical values in cm^-3
N_ALLOY, N_GEO2, N_SIO2 = 4.4e22, 2.1e22, 2.2e22
L_ALLOY = 100.0  # nm
NM = 1e-7        # cm
UNIT = 1e15      # alloy_sites, si_start and oxide are in 1e15 per cm2
alloy_sites = L_ALLOY * NM * N_ALLOY / UNIT
si_start = X_SI * alloy_sites


def film(oxide_nm):
    oxide = oxide_nm * NM * N_GEO2 / UNIT
    ge_f, si_f = film_formula(alloy_sites, oxide, si_start, DG, T)
    ge_n, si_n = gibbs_equilibrium(alloy_sites, oxide, si_start, DG, T)
    assert close(ge_f, ge_n, 1e-9) and close(si_f, si_n, 1e-9)
    return ge_n / (oxide - ge_n), si_n / alloy_sites


thin, thick = 1.0, 5.0
r_thin, x_thin = film(thin)
r_thick, x_thick = film(thick)
critical_nm = L_ALLOY * X_SI * N_ALLOY / N_GEO2
assert film(0.95 * critical_nm)[0] < 1e-10
assert film(1.05 * critical_nm)[0] > 0.01

# Regular-solution correction, trial interaction parameters
OM_A, OM_O = 5e3, 10e3
factor = mp.exp(-(OM_A * ((1 - X_SI)**2 - X_SI**2) + OM_O) / (R * T))
ge, _ = gibbs_equilibrium(BIG, 1, 1 + mp.mpf(X_SI) * BIG, DG, T, OM_A, OM_O)
assert close(ge / (1 - ge), r_main * factor, 1e-8)

# Neutral Ge dissolved in the oxide: energy at which it equals GeO2
kT = const.k * T / const.e
e_match = -DG / (const.N_A * const.e) - kT * np.log(1 / X_SI)


def dissolved_free_energy(u):
    y = mp.exp(u)
    return (y * (e_match / kT - mp.log(1 - X_SI))
            + y * mp.log(y) + (1 - y) * mp.log(1 - y))


y_dissolved = mp.exp(minimise(dissolved_free_energy, -100, -1))
assert close(y_dissolved, r_main, 1e-8)

# GeO vapour over the equilibrium pair relative to pure Ge on pure GeO2
y_ge = r_main / (1 + r_main)
activity = (1 - X_SI) * y_ge


def vapour_amount(a):
    """Minimise free energy of an ideal gas fed by half a pair per molecule."""
    def f(u):
        n = mp.exp(u)
        return n * (mp.log(n) - 1) - n * mp.log(a) / 2
    return mp.exp(minimise(f, -100, 5))


p_ratio = mp.sqrt(activity)
assert close(vapour_amount(activity) / vapour_amount(mp.mpf(1)), p_ratio, 1e-9)

# Silicon supply by diffusion to a perfect sink; D is a rough typical value
D_SI = 1e-15  # cm2/s
need = thin * NM * N_GEO2
conc = X_SI * N_ALLOY
t_supply = np.pi / D_SI * (need / (2 * conc))**2
cells = 400
dx = L_ALLOY * NM / cells
lap = (np.diag(-2.0 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
       + np.diag(np.ones(cells - 1), -1))
lap[0, 0], lap[-1, -1] = -3.0, -1.0
vals, vecs = np.linalg.eigh(lap * D_SI / dx**2)
profile = vecs @ (np.exp(vals * t_supply) * (vecs.T @ np.ones(cells)))
uptake = conc * dx * (cells - profile.sum())
assert close(uptake, need, 5e-3)  # grid and finite-thickness error

print(f"Temperature: {T:.0f} K")
print(f"Exchange free energy: {DG/1e3:.0f} kJ/mol")
print(f"RT: {R*T/1e3:.4f} kJ/mol")
print(f"dG/(RT): {DG/(R*T):.3f} (no unit)")
print(f"exp(dG/(RT)): {float(mp.exp(DG/(R*T))):.3e} (no unit)")
print(f"Si fraction in alloy, main reading: {X_SI:.2f} (no unit)")
print(f"Alloy Ge/Si, main reading: {(1-X_SI)/X_SI:.1f} (no unit)")
print(f"Oxide Ge/Si, 1% Si in Ge: {float(r_main):.3e} (no unit)")
print(f"Oxide Ge/Si, 1% Ge in Si: {float(r_other):.3e} (no unit)")
c_weak, x_weak = counted_ratio(WEAK_DG)
print(f"Weak-exchange test dG: {WEAK_DG/1e3:.0f} kJ/mol")
print(f"  alloy Si fraction in count: {float(x_weak):.5f} (no unit)")
print(f"  oxide Ge/Si by counting: {float(c_weak):.4f} (no unit)")
print(f"  oxide Ge/Si by formula: "
      f"{float(ratio_formula(x_weak, WEAK_DG, T)):.4f} (no unit)")
print(f"SiO2 formula units, rough: {N_SIO2:.1e} cm^-3")
print(f"Ge as GeO2 in the oxide: {float(y_ge)*N_SIO2:.2e} cm^-3")
print(f"Alloy film thickness: {L_ALLOY:.0f} nm")
print(f"Alloy atom density, rough: {N_ALLOY:.1e} cm^-3")
print(f"GeO2 formula units, rough: {N_GEO2:.1e} cm^-3")
print(f"Si initially in alloy film: {si_start*UNIT:.2e} cm^-2")
print(f"GeO2 thickness that exhausts Si: {critical_nm:.2f} nm")
for d, r, x in ((thin, r_thin, x_thin), (thick, r_thick, x_thick)):
    print(f"Initial GeO2 film: {d:.0f} nm")
    print(f"  cations in oxide: {d*NM*N_GEO2:.2e} cm^-2")
    print(f"  final oxide Ge/Si: {float(r):.3e} (no unit)")
    print(f"  final alloy Si fraction: {float(x):.3e} (no unit)")
print(f"Factor in ratio for +10 kJ/mol in dG: "
      f"{float(ratio_formula(X_SI, DG+10e3, T)/r_main):.2f} (no unit)")
print(f"Oxide Ge/Si at 900 K, same dG: "
      f"{float(ratio_formula(X_SI, DG, 900.0)):.2e} (no unit)")
print(f"Trial alloy interaction: {OM_A/1e3:.0f} kJ/mol")
print(f"Trial oxide interaction: {OM_O/1e3:.0f} kJ/mol")
print(f"Non-ideal factor in ratio: {float(factor):.3f} (no unit)")
print(f"Non-ideal oxide Ge/Si: {float(r_main*factor):.2e} (no unit)")
print(f"kT: {kT:.5f} eV")
print(f"Exchange free energy per atom: {DG/const.N_A/const.e:.3f} eV")
print(f"Solution energy matching GeO2 content: {e_match:.3f} eV")
print(f"GeO pressure relative to Ge/GeO2: {float(p_ratio):.2e} (no unit)")
print(f"Si diffusivity in Ge, rough: {D_SI:.0e} cm2/s")
print(f"Si supply time for 1 nm GeO2: {t_supply/3600:.1f} h")
print(f"Slab uptake / required uptake: {uptake/need:.4f} (no unit)")
print("OK")
```

Output:

```
Temperature: 1000 K
Exchange free energy: -300 kJ/mol
RT: 8.3145 kJ/mol
dG/(RT): -36.082 (no unit)
exp(dG/(RT)): 2.138e-16 (no unit)
Si fraction in alloy, main reading: 0.01 (no unit)
Alloy Ge/Si, main reading: 99.0 (no unit)
Oxide Ge/Si, 1% Si in Ge: 2.116e-14 (no unit)
Oxide Ge/Si, 1% Ge in Si: 2.159e-18 (no unit)
Weak-exchange test dG: -20 kJ/mol
  alloy Si fraction in count: 0.01009 (no unit)
  oxide Ge/Si by counting: 8.8519 (no unit)
  oxide Ge/Si by formula: 8.8519 (no unit)
SiO2 formula units, rough: 2.2e+22 cm^-3
Ge as GeO2 in the oxide: 4.66e+08 cm^-3
Alloy film thickness: 100 nm
Alloy atom density, rough: 4.4e+22 cm^-3
GeO2 formula units, rough: 2.1e+22 cm^-3
Si initially in alloy film: 4.40e+15 cm^-2
GeO2 thickness that exhausts Si: 2.10 nm
Initial GeO2 film: 1 nm
  cations in oxide: 2.10e+15 cm^-2
  final oxide Ge/Si: 4.068e-14 (no unit)
  final alloy Si fraction: 5.227e-03 (no unit)
Initial GeO2 film: 5 nm
  cations in oxide: 1.05e+16 cm^-2
  final oxide Ge/Si: 1.386e+00 (no unit)
  final alloy Si fraction: 1.542e-16 (no unit)
Factor in ratio for +10 kJ/mol in dG: 3.33 (no unit)
Oxide Ge/Si at 900 K, same dG: 3.84e-16 (no unit)
Trial alloy interaction: 5 kJ/mol
Trial oxide interaction: 10 kJ/mol
Non-ideal factor in ratio: 0.167 (no unit)
Non-ideal oxide Ge/Si: 3.53e-15 (no unit)
kT: 0.08617 eV
Exchange free energy per atom: -3.109 eV
Solution energy matching GeO2 content: 2.712 eV
GeO pressure relative to Ge/GeO2: 1.45e-07 (no unit)
Si diffusivity in Ge, rough: 1e-15 cm2/s
Si supply time for 1 nm GeO2: 5.0 h
Slab uptake / required uptake: 0.9995 (no unit)
OK
```
